# A matched tetragonal axis does not mean zero Landau misfit

In a Landau model of PbTiO\(_3\) on SrTiO\(_3\), with the film's tetragonal a-axis set equal to the substrate parameter, the film at 298 K has no in-plane stress and the bulk polarization, 75.7 µC/cm². On heating in equilibrium, the bulk loses its polarization at 765 K, but a film that remains coherent and ideally screened stays polar in this model up to 1123 K. If the matched substrate exerts no stress, what raises the transition by some 360 K?

The argument "the lattices match, so the misfit is zero" cannot answer this. Put into the same model, zero misfit gives a transition at 752 K and a room-temperature stress of 1.94 GPa. The fault lies in the state from which strain is measured.

## The energy and its reference state

Let \(a_0(T)\) be the lattice parameter of the cubic, unpolarized state, continued to temperature \(T\) even where that state is unstable. All strains are measured from it, and the energy is zero in this state when unstressed. For a square substrate of parameter \(b\), the Landau misfit is

\[
u_m=\frac{b-a_0}{a_0}.
\]

At zero stress the energy density is the cubic-symmetric polynomial \(G_P(\mathbf P)\) of sixth order. For polarization along one axis it reads

\[
G_P=\alpha_1P^2+\alpha_{11}P^4+\alpha_{111}P^6,\qquad \alpha_1=A(T-T_0).
\]

Polarization also changes the shape of the unstressed crystal. With \(\mathbf P\) along axis 3, normal to the film, electrostriction gives the free strains

\[
e_1=e_2=Q_{12}P^2,\qquad e_3=Q_{11}P^2 .
\]

Here \(Q_{11}>0\) and \(Q_{12}<0\): the cell lengthens along \(\mathbf P\) and shrinks across it.

**Bulk.** Setting \(dG_P/dP=2P(\alpha_1+2\alpha_{11}P^2+3\alpha_{111}P^4)=0\) and taking the root that is a minimum gives

\[
P_s^2=\frac{-\alpha_{11}+\sqrt{\alpha_{11}^2-3\alpha_{111}\alpha_1}}{3\alpha_{111}} .
\]

The rough typical coefficients are \(A=3.8\times10^5\) J m/(C² K), \(T_0=752\) K, \(\alpha_{11}=-7.3\times10^7\) J m⁵/C⁴ and \(\alpha_{111}=2.6\times10^8\) J m⁹/C⁶. At 298 K, \(\alpha_1=-1.725\times10^8\) J m/C², so

\[
P_s^2=\frac{0.730+3.740}{7.80}=0.573\ \mathrm{C^2/m^4},
\]

where numerator and denominator are in units of \(10^8\). With \(Q_{12}=-0.026\) m⁴/C², the spontaneous strain of the a-axis is \(-0.026\times0.573=-1.49\,\%\).

The bulk transition is of first order. Writing \(G_P=P^2(\alpha_1+\alpha_{11}P^2+\alpha_{111}P^4)\), the polar minimum reaches zero energy when the bracket has a double root, \(\alpha_1=\alpha_{11}^2/(4\alpha_{111})\). This lies 13.5 K above \(T_0\), at 765 K.

## The counter-example

Let both the tetragonal a-axis and the substrate parameter be 0.3905 nm. The tetragonal axis is already a strained cubic axis, \(a_t=a_0(1+Q_{12}P_s^2)\). Therefore

\[
a_0=\frac{0.3905\ \mathrm{nm}}{1-0.0149}=0.3964\ \mathrm{nm},\qquad
u_m=\frac{0.3905-0.3964}{0.3964}=-1.49\,\% .
\]

Dividing by \(b\) instead of \(a_0\), another possible convention, gives \(-1.51\,\%\).

**Stress.** The film is coherent with the substrate and its top face is free. For \(\mathbf P\) along axis 3, symmetry gives \(\sigma_1=\sigma_2=\sigma\), while \(\sigma_3=0\). Hooke's law along axis 1 is \(u_m=Q_{12}P^2+(s_{11}+s_{12})\sigma\), so

\[
\sigma=\frac{u_m-Q_{12}P^2}{s_{11}+s_{12}} .
\]

For \(u_m=Q_{12}P_s^2\) and \(P=P_s\) this vanishes.

**Energy.** The elastic energy is half of stress times elastic strain, summed over two in-plane axes: \(\tfrac12\cdot2\,\sigma(u_m-Q_{12}P^2)\). Hence

\[
G_{\rm film}=G_P+\frac{(u_m-Q_{12}P^2)^2}{s_{11}+s_{12}} .
\]

Expanding the square and collecting powers of \(P\),

\[
G_{\rm film}=\frac{u_m^2}{s_{11}+s_{12}}+\alpha_3^*P^2+\alpha_{33}^*P^4+\alpha_{111}P^6,
\]

\[
\alpha_3^*=\alpha_1-\frac{2Q_{12}u_m}{s_{11}+s_{12}},\qquad
\alpha_{33}^*=\alpha_{11}+\frac{Q_{12}^2}{s_{11}+s_{12}} .
\]

With \(s_{11}+s_{12}=5.5\times10^{-12}\) Pa⁻¹, \(\alpha_{33}^*=(-0.730+1.229)\times10^8=4.99\times10^7\) J m⁵/C⁴ for any misfit. The minimum has the same form as in the bulk, with the starred coefficients:

\[
P^2=\frac{-\alpha_{33}^*+\sqrt{\alpha_{33}^{*2}-3\alpha_{111}\alpha_3^*}}{3\alpha_{111}} .
\]

**Matched film.** Both \(Q_{12}\) and \(u_m\) are negative, so their product is positive and lowers \(\alpha_3^*\):

\[
\alpha_3^*=(-1.725-1.409)\times10^8=-3.134\times10^8\ \mathrm{J\,m/C^2}.
\]

This gives \(P^2=(4.969-0.499)/7.80=0.573\) C²/m⁴, the bulk value, although both coefficients differ from those of the bulk.

**Zero misfit inserted by mistake.** Now \(\alpha_3^*=\alpha_1\), and \(P^2=(3.702-0.499)/7.80=0.411\) C²/m⁴, or \(P=64.1\) µC/cm². The stress is

\[
\sigma=\frac{0.026\times0.411}{5.5\times10^{-12}\ \mathrm{Pa^{-1}}}=1.94\ \mathrm{GPa},
\]

which is tensile. The out-of-plane strain, with \(s_{12}=-2.5\times10^{-12}\) Pa⁻¹ and \(Q_{11}=0.089\) m⁴/C², is

\[
u_3=2s_{12}\sigma+Q_{11}P^2=-0.0097+0.0365=0.0268 .
\]

Whoever takes 0.3905 nm for \(a_0\) thus predicts a c-axis of 0.401 nm. The matched film has \(0.3964\,(1+0.0510)=0.4166\) nm, near the rough bulk value of 0.415 nm. The difference is large enough for the c-axis to tell the two inputs apart.

Zero misfit does describe a possible film, but one whose substrate has \(b=a_0=0.3964\) nm. That film is stretched by 1.49 % of \(a_0\) beyond its tetragonal a-axis.

## Why a stress-free film has a raised transition

Matching removes the stress at one value of the polarization only. Inserting \(u_m=Q_{12}P_s^2\), with \(P_s\) taken at 298 K, into the stress formula gives

\[
\sigma=\frac{Q_{12}\left(P_s^2-P^2\right)}{s_{11}+s_{12}} .
\]

When heating reduces \(P\), an unclamped crystal would widen in the plane. The substrate prevents this, and compression builds up. At \(P=0\) it would reach \(-0.0149/(5.5\times10^{-12}\ \mathrm{Pa^{-1}})=-2.7\) GPa. Losing the polarization therefore costs elastic energy that the bulk does not pay.

Since \(\alpha_{33}^*\) and \(\alpha_{111}\) are positive, \(G_{\rm film}\) rises steadily with \(P^2\) when \(\alpha_3^*>0\). When \(\alpha_3^*\) is slightly negative, there is a minimum at \(P^2\approx-\alpha_3^*/(2\alpha_{33}^*)\). With these coefficients the transition is thus continuous; this needs \(|Q_{12}|>0.020\) m⁴/C², below which \(\alpha_{33}^*\) turns negative. It lies at \(\alpha_3^*=0\):

\[
T_c=T_0+\frac{2Q_{12}u_m}{A(s_{11}+s_{12})}=752\ \mathrm K+371\ \mathrm K=1123\ \mathrm K .
\]

This holds \(u_m\) fixed during heating and assumes that no in-plane polarization intervenes. A search over all three components confirmed the second point: 5 K below 1123 K the polarization is along the normal, and 5 K above it is zero.

## The general statement and its proof

Suppose the ground states of the unstressed bulk, of energy \(G_b\), are all tetragonal, with \(\mathbf P\) of magnitude \(P_s\) along a cube axis, and \(Q_{11}\ne Q_{12}\). This excludes the bulk transition temperature itself, where the cubic state has the same energy. Consider a coherent film on a square substrate, with a free top face and short-circuited ideal electrodes, in linear elasticity. Then:

*No state of the film has energy density below \(G_b\). A uniform film reaches \(G_b\) if and only if \(u_m=Q_{12}P_s^2\), that is, \(b=a_t\), and its polarization is then \(\pm P_s\) along the normal.*

**Proof.** At given polarization and strain, the energy density is

\[
F(\mathbf P,u)=G_P(\mathbf P)+\tfrac12\,(u-e)\cdot C\,(u-e),
\]

where \(e(\mathbf P)\) is the free strain with its six components and \(C\) is the stiffness, the inverse of the compliance \(s\). The substrate fixes \(u_1=u_2=u_m\) and \(u_6=0\). The other three strains adjust until \(\partial F/\partial u_i=\sigma_i=0\) for \(i=3,4,5\). Since \(u-e=s\sigma\), what remains is

\[
G_{\rm film}=G_P(\mathbf P)+\tfrac12\,\sigma\cdot s\,\sigma .
\]

A stable crystal has positive definite \(s\), so the second term is non-negative, and \(G_{\rm film}\ge G_P\ge G_b\).

Equality needs both a bulk ground state and \(\sigma=0\). The latter means \(e_1=e_2=u_m\) and \(e_6=0\). If \(\mathbf P\) lies along axis 1, then \(e_1=Q_{11}P_s^2\) and \(e_2=Q_{12}P_s^2\), which differ; axis 2 fails likewise. Along axis 3, \(e_1=e_2=Q_{12}P_s^2\) and \(e_6=0\), so the condition is \(u_m=Q_{12}P_s^2\). Multiplying by \(a_0\) and adding \(a_0\) turns it into \(b=a_t\).

For a non-uniform film, the integrated energy contains the same two terms at each point, plus gradient energy and the energy of electric fields, plus any elastic energy of the substrate. With a positive gradient energy and shorted electrodes, none of these additions is negative, so the bound remains. ∎

Surface energies and couplings between polarization and strain gradients are outside the proof. Within it, no domain pattern can lie below the uniform matched film. A numerical minimization of the film energy over \(u_m\) between \(-3\,\%\) and \(+1\,\%\) gave \(-1.490\,\%\), in agreement with \(Q_{12}P_s^2\). The zero-misfit film lies 29.5 MJ/m³ above the bulk energy.

**Changing the reference.** One may measure the mismatch from the tetragonal cell, \(\eta=(b-a_t)/a_0=u_m-Q_{12}P_s^2\). The elastic strain then becomes

\[
u_m-Q_{12}P^2=\eta-Q_{12}\left(P^2-P_s^2\right).
\]

So \(\eta=0\) is a correct description of the matched film, provided the term \(Q_{12}P_s^2\) is kept. The mistake is to insert \(\eta\) where the energy expects \(u_m\).

**The limit where the two agree.** Above the bulk transition \(P_s=0\), so matching the actual bulk lattice means \(u_m=0\). Just below it, the double root gives \(P_s^2=-\alpha_{11}/(2\alpha_{111})=0.14\) C²/m⁴, and the two references already differ by 0.37 %.

## How large is the misfit in practice?

The continued cubic lattice cannot be measured at room temperature. A rough hot cubic parameter of 0.397 nm at 773 K, contracted with \(1.2\times10^{-5}\) K⁻¹ over 475 K, gives \(a_0=0.3947\) nm and \(u_m=-1.08\,\%\). The two estimates, \(-1.1\,\%\) and \(-1.5\,\%\), justify "about minus one percent" as an order of size. They are not bounds.

They are also not interchangeable within one calculation. The misfit of \(-1.08\,\%\), used with the same coefficients, gives the matched film a stress of 0.56 GPa and a transition at 1020 K. That stress is spurious: it shows that this \(a_0\) and the model's \(Q_{12}P_s^2\) do not belong together, without saying which is at fault. The model's \(a_0\), expanded to 773 K, is 0.3987 nm rather than 0.397 nm. The transition lies at temperatures where the cubic cell can be measured; the hot cell, with film and substrate expansions of \(1.2\) and \(1.1\times10^{-5}\) K⁻¹, gives \(u_m=-1.15\,\%\) there and a transition at 1038 K, which moves by about 30 K for a change of 0.0005 nm in the hot parameter. If instead \(Q_{12}\) is reduced to \(-0.0188\) m⁴/C² so that both estimates agree, the matched film has a first-order transition near 946 K. The value 1123 K is therefore a property of this parameter set, and a real film may lie 100 K or more below it.

Real films of PbTiO\(_3\) on SrTiO\(_3\) have nearly, not perfectly, matched axes, and the coefficients here are rough and extrapolated far in temperature. Changing one thing at a time in the matched film gives the following sizes:

- A substrate parameter larger by 0.1 % produces 0.13 GPa and lowers the transition to 1098 K.
- Different thermal expansions of film and substrate, roughly \(1.2\) and \(1.1\times10^{-5}\) K⁻¹, move it to 1143 K.
- Electrodes screen imperfectly. For a thickness \(d=30\) nm and an assumed screening length \(\lambda=0.01\) nm per face, zero total voltage gives a depolarizing field of magnitude \(2\lambda P/(\varepsilon_0d)=0.55\) MV/cm. Its energy \(\lambda P^2/(\varepsilon_0d)\) adds to \(\alpha_3^*P^2\), reducing \(P\) to 73.1 µC/cm² and the transition by 99 K, if the film stays in a single domain. Near the transition it is not expected to: with a gradient energy \(\tfrac12 g(\nabla P)^2\) and an assumed \(g\) of \(0.5\) to \(2\times10^{-10}\) J m³/C², the unpolarized film becomes unstable to 180° stripes of period 12 to 21 nm only about 40 to 75 K below 1123 K.

Among the cases computed here, loss of coherence lowers the transition most, by 371 K. In the same 30 nm film, a screening length of 0.04 nm would lower the single-domain transition by about as much, but 180° stripes would then appear first, about 45 to 90 K below 1123 K for the gradient coefficients assumed above. At a growth temperature of 900 K the model film has \(P=52.1\) µC/cm² and a stress of \(-1.43\) GPa, which favours relaxation by dislocations if the film is thicker than a critical value. A Matthews–Blakeslee estimate puts this at roughly 5 to 14 nm at 900 K and 2 to 6 nm at 1123 K, so a 30 nm film stays coherent there only if dislocations are kinetically hindered. The bulk is cubic at 900 K, so complete relaxation there leads to \(u_m=0\). If that state is frozen in on cooling, and differential expansion is ignored, the single-domain values at 298 K become 64.1 µC/cm² and 1.94 GPa, with a transition at 752 K. At \(u_m=0\) the in-plane and normal instabilities coincide, so the small tension from differential expansion makes in-plane polarization appear first, near 756 K, before it turns to the normal on further cooling. Zero misfit thus belongs to the film that has lost coherence while hot, not to the coherent film whose a-axis matches at room temperature. The single-domain values are not a prediction for every relaxed film: if domain walls cost little energy, regions with in-plane polarization can form on cooling and relieve the tension, in part for a two-variant pattern and, in the limit of free walls and three orientations, entirely. The numerical output below lists the inputs and results; its line "transition lowered by screening" means the lowering caused by incomplete screening.

## Table of computed values

```
INPUTS (rough typical values)
A=3.80e+05 J m/(C2 K), T0=752 K, T=298 K
alpha11=-7.30e+07 J m5/C4, alpha12=7.50e+08 J m5/C4
alpha111=2.60e+08, alpha112=6.10e+08 J m9/C6
alpha123=-3.70e+09 J m9/C6
Q11=0.089, Q12=-0.026, Q44=0.0675 m4/C2
s11=8.00e-12, s12=-2.50e-12, s44=9.00e-12 1/Pa
substrate b = tetragonal a = 0.3905 nm; bulk c = 0.415 nm
hot cubic cell 0.397 nm at 773 K
expansion: film 1.2e-05, substrate 1.1e-05 1/K
BULK
alpha1 at room temperature: -1.7252e+08 J m/C2
Ps squared: 0.5731 C2/m4
Ps: 75.7 uC/cm2
spontaneous strain along a: -1.490 %
spontaneous strain along c: 5.101 %
bulk energy density: -73.9 MJ/m3
bulk transition: 765.5 K
MISFIT
a0 from electrostriction: 0.3964 nm
matched misfit um: -1.490 %
misfit found by energy search: -1.490 %
same misfit divided by b: -1.513 %
a0 from hot cubic cell: 0.3947 nm
misfit from hot cubic cell: -1.077 %
FILMS AT ROOM TEMPERATURE
alpha33*: 4.991e+07 J m5/C4
matched: alpha3* -3.134e+08 J m/C2
  P 75.7 uC/cm2, in-plane stress 0.00 GPa
  c-axis 0.4166 nm, transition 1123 K
zero misfit: alpha3* -1.725e+08 J m/C2
  P 64.1 uC/cm2, in-plane stress 1.94 GPa
  c-axis 0.4010 nm, transition 752 K
hot-cell misfit: alpha3* -2.743e+08 J m/C2
  P 73.0 uC/cm2, in-plane stress 0.56 GPa
  c-axis 0.4124 nm, transition 1020 K
zero-misfit energy above bulk: 29.5 MJ/m3
matched shift above T0: 371 K
NEGLECTED EFFECTS (matched film)
transition with thermal expansion: 1143 K
misfit at that temperature: -1.573 %
b larger by 0.1 %: stress: 0.134 GPa
b larger by 0.1 %: P: 75.1 uC/cm2
b larger by 0.1 %: transition: 1098 K
film 30 nm, screening length 0.01 nm per face
depolarizing field: 0.55 MV/cm
P with depolarizing field: 73.1 uC/cm2
transition lowered by screening: 99 K
growth temperature: 900 K
P at growth: 52.1 uC/cm2
elastic strain at growth: -0.784 %
stress at growth: -1.43 GPa
```
